**Slope 2/3 of the coexistence lines of Si3N4, Si2N2O and SiO2**

At fixed temperature, each pair of these solids coexists with an ideal gas on a line log p(O2) = (2/3) log p(N2) + constant, where p is a partial pressure relative to 1 bar. The program derives the reactions from the element balance and asserts that each pair takes up 3/2 O2 per released N2. It asserts the slope in two further ways: by bisection of a phase map built from the grand potential per silicon atom, phi, and by minimizing the Gibbs energy of a closed vessel, with the reaction energies scaled down so that both gases remain in measurable amounts. For a set of real and hypothetical compositions it also asserts that the slope is 2/3 exactly when silicon has the same formal valence in both solids. Further assertions cover the height of the oxynitride strip, the metastable nitride–oxide line, the three signs of E = 2g(Si2N2O) − g(Si3N4) − g(SiO2), where g is a formation energy, the end points at elemental silicon, and the correction for pressure on the solids. The output, for round model energies at 1600 K that are not data for the real compounds, shows a slope of 0.666667 for all three pairs and an oxynitride strip 1.741 decades high in oxygen pressure. At a fixed oxygen pressure of 10^-18 bar, the stable solid changes from SiO2 to Si2N2O to Si3N4 as the nitrogen pressure goes from 0.01 to 1 to 100 bar.

## Numerical check

```python
# Result under test: at fixed temperature, every pair among Si3N4, Si2N2O and
# SiO2 coexists on a line  log10 p(O2) = (2/3) log10 p(N2) + constant.
# Symbols: p = partial pressure relative to 1 bar; g = Gibbs energy of formation
# per formula unit (kJ/mol) from Si(s), O2 and N2 at the same temperature;
# D = standard reaction energy per released N2;
# E = 2 g(Si2N2O) - g(Si3N4) - g(SiO2);
# phi = grand potential per silicon atom, the smallest phi marks the stable solid.
# The energies are round model parameters, not data for the real compounds.
import numpy as np
import sympy as sp
from scipy.constants import R, bar
from scipy.optimize import brentq, minimize_scalar

GAS_R = R / 1000.0                      # kJ/(mol K)
LN10 = np.log(10.0)
T_MAIN = 1600.0
ATOMS = {"Si": (1, 0, 0), "Si3N4": (3, 4, 0),
         "Si2N2O": (2, 2, 1), "SiO2": (1, 0, 2)}      # Si, N, O
MODEL_G = {"Si": 0.0, "Si3N4": -200.0, "Si2N2O": -420.0, "SiO2": -600.0}
RANK = {"Si3N4": 0, "Si2N2O": 1, "SiO2": 2}
PAIRS = {"A": ("Si3N4", "Si2N2O"), "B": ("Si2N2O", "SiO2"),
         "C": ("Si3N4", "SiO2")}


def balance(first, second):
    """Coefficients of first solid, second solid, O2, N2 (products positive)."""
    matrix = sp.Matrix([first, second, (0, 0, 2), (0, 2, 0)]).T
    kernel = matrix.nullspace()
    assert len(kernel) == 1
    return list(kernel[0] / kernel[0][1])


def phi(name, temp, log_n, log_o, energies):
    si, n, o = ATOMS[name]
    unit = GAS_R * temp * LN10
    return (energies[name] - unit * (n * log_n + o * log_o) / 2) / si


def stable(temp, log_n, log_o, energies=MODEL_G, names=tuple(ATOMS)):
    return min(names, key=lambda s: phi(s, temp, log_n, log_o, energies))


def switch(reached, low=-40.0, high=-5.0):
    """Bisect log10 p(O2) where a yes/no property of the phase map changes."""
    assert not reached(low) and reached(high)
    for _ in range(70):
        middle = (low + high) / 2
        if reached(middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


def map_line(label, temp, log_n, energies=MODEL_G):
    if label == "C":                    # oxynitride suppressed
        names = ("Si3N4", "SiO2")
        return switch(lambda y: stable(temp, log_n, y, energies, names) == "SiO2")
    level = 1 if label == "A" else 2
    return switch(lambda y: RANK[stable(temp, log_n, y, energies, tuple(RANK))]
                  >= level)


# Reactions from the element balance, scaled to one released N2
reaction, D = {}, {}
for label, (first, second) in PAIRS.items():
    raw = balance(ATOMS[first], ATOMS[second])
    nu = [c / raw[3] for c in raw]
    assert nu[2] == sp.Rational(-3, 2) and nu[0] < 0 < nu[1]
    reaction[label] = nu
    D[label] = float(nu[0]) * MODEL_G[first] + float(nu[1]) * MODEL_G[second]


def formula_line(label, temp, log_n):
    return 2 / 3 * (log_n + D[label] / (GAS_R * temp * LN10))


# Phase map against the formula, at two temperatures
slopes = {}
for temp in (1400.0, T_MAIN):
    for label in PAIRS:
        x = np.array([-2.0, -1.0, 0.0, 1.5, 3.0])
        y = np.array([map_line(label, temp, value) for value in x])
        assert np.allclose(y, [formula_line(label, temp, v) for v in x], atol=1e-9)
        slopes[label] = np.polyfit(x, y, 1)[0]
        assert abs(slopes[label] - 2 / 3) < 1e-9
        if label != "C":                # real boundaries also with Si admitted
            for xv, yv in zip(x, y):
                below = stable(temp, xv, yv - 1e-6)
                above = stable(temp, xv, yv + 1e-6)
                assert (below, above) == PAIRS[label]

# Closed vessel: minimize total Gibbs energy including gas mixing.
# Energies are scaled down so that both gases remain in measurable amounts.
SCALE = 0.02


def vessel(label, total_pressure):
    drive = SCALE * D[label] / (GAS_R * T_MAIN)

    def amounts(extent):
        return np.array([2.0 - 1.5 * extent, 1.0 + extent])     # O2, N2

    def gibbs(extent):
        n = amounts(extent)
        return extent * drive + np.sum(n * np.log(n * total_pressure / n.sum()))

    best = minimize_scalar(gibbs, bounds=(-1 + 1e-9, 4 / 3 - 1e-9),
                           method="bounded", options={"xatol": 1e-11})
    n = amounts(best.x)
    return np.log10(n * total_pressure / n.sum())


vessel_slopes = {}
for label in PAIRS:
    low_p, high_p = vessel(label, 1.0), vessel(label, 10.0)
    for log_o, log_n in (low_p, high_p):
        expected = 2 / 3 * (log_n + SCALE * D[label] / (GAS_R * T_MAIN * LN10))
        # a minimum located from function values is good to about 1e-8
        assert abs(log_o - expected) < 1e-6
    vessel_slopes[label] = (high_p[0] - low_p[0]) / (high_p[1] - low_p[1])
    assert abs(vessel_slopes[label] - 2 / 3) < 1e-6


# Cause of the slope: equal formal silicon valence, 3 n + 2 o per silicon
def valence(atoms):
    return sp.Rational(3 * atoms[1] + 2 * atoms[2], atoms[0])


assert all(valence(ATOMS[s]) == 4 for s in RANK)
trial = [(1, 0, 0), (3, 4, 0), (2, 2, 1), (1, 0, 2), (1, 0, 1), (3, 2, 0), (2, 0, 3)]
for i, first in enumerate(trial):
    for second in trial[i + 1:]:
        nu = balance(first, second)
        has_slope = nu[2] != 0 and -nu[3] / nu[2] == sp.Rational(2, 3)
        assert has_slope == (valence(first) == valence(second))
assert balance(ATOMS["Si"], ATOMS["Si3N4"])[2] == 0       # vertical line
assert balance(ATOMS["Si"], ATOMS["SiO2"])[3] == 0        # horizontal line

# Strip height, metastable line, and the three signs of E
unit_main = GAS_R * T_MAIN * LN10
E = 2 * MODEL_G["Si2N2O"] - MODEL_G["Si3N4"] - MODEL_G["SiO2"]
at_one_bar = {k: map_line(k, T_MAIN, 0.0) for k in PAIRS}
height = at_one_bar["B"] - at_one_bar["A"]
fraction = (at_one_bar["C"] - at_one_bar["A"]) / height
assert abs(height + 4 * E / (3 * unit_main)) < 1e-9
assert abs(fraction - 0.75) < 1e-9
assert stable(T_MAIN, 0.0, at_one_bar["C"]) == "Si2N2O"
unstable_g = dict(MODEL_G, Si2N2O=-390.0)
seen = {stable(T_MAIN, a, b, unstable_g)
        for a in np.linspace(-8, 4, 49) for b in np.linspace(-30, -8, 441)}
assert seen == {"Si", "Si3N4", "SiO2"}
y_c = map_line("C", T_MAIN, 0.0, unstable_g)
assert stable(T_MAIN, 0.0, y_c - 1e-6, unstable_g) == "Si3N4"
assert stable(T_MAIN, 0.0, y_c + 1e-6, unstable_g) == "SiO2"
merged_g = dict(MODEL_G, Si2N2O=-400.0)
for x in (-2.0, 0.0, 2.0):
    y = map_line("C", T_MAIN, x, merged_g)
    assert np.ptp([phi(s, T_MAIN, x, y, merged_g) for s in RANK]) < 1e-8

# Ends of the stable lines, where elemental silicon joins the two compounds
ends = {}
for label in ("A", "B"):
    rows = [[ATOMS[s][1] / 2, ATOMS[s][2] / 2] for s in PAIRS[label]]
    right = [MODEL_G[s] / unit_main for s in PAIRS[label]]
    ends[label] = np.linalg.solve(rows, right)
    x, y = ends[label]
    assert abs(y - formula_line(label, T_MAIN, x)) < 1e-9
    assert stable(T_MAIN, x - 0.01, formula_line(label, T_MAIN, x - 0.01)) == "Si"
    assert stable(T_MAIN, x + 0.01,
                  formula_line(label, T_MAIN, x + 0.01)) in PAIRS[label]
edge_x = (-3.8, -3.4)
edge_y = [switch(lambda y, x=x: stable(T_MAIN, x, y) != "Si") for x in edge_x]
for x, y in zip(edge_x, edge_y):
    assert stable(T_MAIN, x, y + 1e-6) == "Si2N2O"
silicon_slope = (edge_y[1] - edge_y[0]) / (edge_x[1] - edge_x[0])
assert abs(silicon_slope + 2) < 1e-8

# Pressure acting on the solids, for a model change of solid volume
VOLUME_CM3 = 10.0
v = VOLUME_CM3 * 1e-6 * bar / (R * T_MAIN)        # per bar


def squeezed_log_o(log_n, energy):
    def imbalance(log_o):
        total = 10**log_n + 10**log_o
        return (energy / (GAS_R * T_MAIN) + LN10 * (log_n - 1.5 * log_o)
                + v * total)
    return brentq(imbalance, -40, 3, xtol=1e-13, rtol=1e-14)


def squeezed_slope(p_n, energy, step=1e-3):
    x = np.log10(p_n)
    return (squeezed_log_o(x + step, energy)
            - squeezed_log_o(x - step, energy)) / (2 * step)


for energy in (SCALE * D["A"], D["A"]):
    for p_n in (1.0, 100.0):
        p_o = 10**squeezed_log_o(np.log10(p_n), energy)
        predicted = (1 + v * p_n) / (1.5 - v * p_o)
        assert abs(squeezed_slope(p_n, energy) - predicted) < 1e-7

# Worked example: oxygen fixed, only nitrogen pressure changed
LOG_O_FIXED = -18.0
path = [(x, stable(T_MAIN, x, LOG_O_FIXED)) for x in (-2.0, 0.0, 2.0)]
assert [s for _, s in path] == ["SiO2", "Si2N2O", "Si3N4"]
shift = map_line("A", T_MAIN, 3.0) - at_one_bar["A"]

print(f"temperature: {T_MAIN:.0f} K")
for name in RANK:
    print(f"model formation energy g({name}): {MODEL_G[name]:.0f} kJ/mol")
print(f"RT ln 10: {unit_main:.3f} kJ/mol")
for label, (first, second) in PAIRS.items():
    c = reaction[label]
    print(f"{label}: coefficients {first} {c[0]}, {second} {c[1]},"
          f" O2 {c[2]}, N2 {c[3]}")
    print(f"{label}: standard reaction energy D: {D[label]:.0f} kJ/mol")
    print(f"{label}: log10 p(O2)/bar at p(N2) = 1 bar: {at_one_bar[label]:.3f}")
    print(f"{label}: p(O2) at p(N2) = 1 bar: {10**at_one_bar[label]:.2e} bar")
    print(f"{label}: slope from phase map: {slopes[label]:.6f} (no unit)")
    print(f"{label}: slope from closed vessel: {vessel_slopes[label]:.6f} (no unit)")
print(f"E of Si3N4 + SiO2 -> 2 Si2N2O: {E:.0f} kJ/mol")
print(f"height of oxynitride strip: {height:.3f} decades of p(O2)")
print(f"position of line C in strip, from A to B: {fraction:.4f} (no unit)")
for label in ("A", "B"):
    print(f"{label}: end at Si, log10 p(N2)/bar {ends[label][0]:.3f},"
          f" log10 p(O2)/bar {ends[label][1]:.3f}")
print(f"slope of Si-Si2N2O line: {silicon_slope:.4f} (no unit)")
print(f"shift of line A for p(N2) 1 -> 1000 bar: {shift:.4f} decades")
print(f"fixed log10 p(O2)/bar on nitrogen path: {LOG_O_FIXED:.0f}")
for x, solid in path:
    values = ", ".join(f"{s} {phi(s, T_MAIN, x, LOG_O_FIXED, MODEL_G):.2f}"
                       for s in RANK)
    print(f"p(N2) = {10**x:g} bar: stable {solid}; phi in kJ/mol Si: {values}")
print(f"model solid volume change V: {VOLUME_CM3:.0f} cm3/mol")
print(f"v = V/RT: {v:.3e} per bar")
for p_n in (1.0, 100.0):
    print(f"A: slope with squeezed solids at p(N2) = {p_n:.0f} bar:"
          f" {squeezed_slope(p_n, D['A']):.6f} (no unit)")
print("finished without a failed check")
```

Output:

```
temperature: 1600 K
model formation energy g(Si3N4): -200 kJ/mol
model formation energy g(Si2N2O): -420 kJ/mol
model formation energy g(SiO2): -600 kJ/mol
RT ln 10: 30.632 kJ/mol
A: coefficients Si3N4 -2, Si2N2O 3, O2 -3/2, N2 1
A: standard reaction energy D: -860 kJ/mol
A: log10 p(O2)/bar at p(N2) = 1 bar: -18.717
A: p(O2) at p(N2) = 1 bar: 1.92e-19 bar
A: slope from phase map: 0.666667 (no unit)
A: slope from closed vessel: 0.666667 (no unit)
B: coefficients Si2N2O -1, SiO2 2, O2 -3/2, N2 1
B: standard reaction energy D: -780 kJ/mol
B: log10 p(O2)/bar at p(N2) = 1 bar: -16.976
B: p(O2) at p(N2) = 1 bar: 1.06e-17 bar
B: slope from phase map: 0.666667 (no unit)
B: slope from closed vessel: 0.666667 (no unit)
C: coefficients Si3N4 -1/2, SiO2 3/2, O2 -3/2, N2 1
C: standard reaction energy D: -800 kJ/mol
C: log10 p(O2)/bar at p(N2) = 1 bar: -17.411
C: p(O2) at p(N2) = 1 bar: 3.88e-18 bar
C: slope from phase map: 0.666667 (no unit)
C: slope from closed vessel: 0.666667 (no unit)
E of Si3N4 + SiO2 -> 2 Si2N2O: -40 kJ/mol
height of oxynitride strip: 1.741 decades of p(O2)
position of line C in strip, from A to B: 0.7500 (no unit)
A: end at Si, log10 p(N2)/bar -3.265, log10 p(O2)/bar -20.893
B: end at Si, log10 p(N2)/bar -3.918, log10 p(O2)/bar -19.588
slope of Si-Si2N2O line: -2.0000 (no unit)
shift of line A for p(N2) 1 -> 1000 bar: 2.0000 decades
fixed log10 p(O2)/bar on nitrogen path: -18
p(N2) = 0.01 bar: stable SiO2; phi in kJ/mol Si: Si3N4 -25.82, Si2N2O -41.53, SiO2 -48.63
p(N2) = 1 bar: stable Si2N2O; phi in kJ/mol Si: Si3N4 -66.67, Si2N2O -72.16, SiO2 -48.63
p(N2) = 100 bar: stable Si3N4; phi in kJ/mol Si: Si3N4 -107.51, Si2N2O -102.79, SiO2 -48.63
model solid volume change V: 10 cm3/mol
v = V/RT: 7.517e-05 per bar
A: slope with squeezed solids at p(N2) = 1 bar: 0.666717 (no unit)
A: slope with squeezed solids at p(N2) = 100 bar: 0.671678 (no unit)
finished without a failed check
```
